# Capacitance Limit for Room-Temperature Coulomb Blockade in a Metal Nanocrystal: a program that tests the result

```python
# Result under test: e^2/(2C) > 10 k_B T exactly when C < e^2/(20 k_B T),
# about 0.31 aF at 300 K. C is the total capacitance of a small metal dot.
# N is the number of extra electrons, n_g the offset charge in units of e.
# The example is a metal sphere in oxide between a channel and a gate plane.
# Lengths are in nm, capacitances in aF, energies in eV unless stated.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e_aC = sc.e * 1e18                    # charge in attocoulomb: e/C is in volts
kB = sc.k / sc.e                      # eV/K
eps0 = sc.epsilon_0 * 1e9             # aF/nm
T_room, T_hot, margin = 300.0, 358.15, 10.0
eps_r, tunnel_ox, control_ox = 3.9, 3.0, 8.0
R_typical = 2.5


def free_energy(N, C_channel, C_gate, V_gate):
    """Stored energy minus source work, from charge balance, in eV."""
    charge = -N * e_aC
    phi = (charge + C_gate * V_gate) / (C_channel + C_gate)
    stored = 0.5 * C_channel * phi**2 + 0.5 * C_gate * (phi - V_gate)**2
    source_work = V_gate * C_gate * (V_gate - phi)
    return (stored - source_work) / e_aC


def wrong_number_probability(C, T, n_g=0.0):
    """Probability that N differs from zero, by an explicit Boltzmann sum."""
    C_gate = 0.3 * C
    V_gate = n_g * e_aC / C_gate
    numbers = np.arange(-60, 61)
    F = free_energy(numbers, C - C_gate, C_gate, V_gate)
    weights = np.exp(-(F - F.min()) / (kB * T))
    return weights[numbers != 0].sum() / weights.sum()


# Free energy and first-electron cost at a nonzero gate voltage
C1, C2, Vg = 0.23, 0.11, 0.37
Ec_test = e_aC / (2 * (C1 + C2))
ng_test = C2 * Vg / e_aC
for N in range(-3, 4):
    direct = free_energy(N + 1, C1, C2, Vg) - free_energy(N, C1, C2, Vg)
    assert abs(direct - Ec_test * (2 * N + 1 - 2 * ng_test)) < 1e-11

# Capacitance bound, and a root search on the circuit energy
C_max = e_aC / (2 * margin * kB * T_room)
C_hot = e_aC / (2 * margin * kB * T_hot)


def excess_cost(C):
    cost = free_energy(1, 0.7 * C, 0.3 * C, 0) - free_energy(0, 0.7 * C, 0.3 * C, 0)
    return cost - margin * kB * T_room


C_root = brentq(excess_cost, 0.01, 10.0, xtol=1e-13)
assert abs(C_root / C_max - 1) < 1e-9
assert excess_cost(0.99 * C_max) > 0 > excess_cost(1.01 * C_max)
assert abs(C_max - 0.31) < 0.005

# Thermal meaning of the factor ten
p_zero = wrong_number_probability(C_max, T_room)
p_quarter = wrong_number_probability(C_max, T_room, 0.25)
assert abs(p_zero / (2 * np.exp(-10)) - 1) < 1e-3
assert abs(p_quarter / np.exp(-5) - 1) < 0.01   # leading term only

# Isolated sphere: field energy from its definition
R_isolated = C_max / (4 * np.pi * eps0 * eps_r)


def energy_density_shell(r):
    field = e_aC / (4 * np.pi * eps0 * eps_r * r**2)
    return 0.5 * eps0 * eps_r * field**2 * 4 * np.pi * r**2 / e_aC


field_energy = quad(energy_density_shell, R_isolated, np.inf)[0]
assert abs(field_energy / (margin * kB * T_room) - 1) < 1e-7


def green(rho, z, sources, L, K):
    """Point-charge potential with images; K=0 keeps only the channel plane."""
    k = np.arange(-K, K + 1)[None, None, :]
    rho, z = np.asarray(rho)[:, None, None], np.asarray(z)[:, None, None]
    s = np.asarray(sources)[None, :, None]
    direct = 1 / np.sqrt(rho**2 + (z - s - 2 * k * L)**2)
    mirror = 1 / np.sqrt(rho**2 + (z + s - 2 * k * L)**2)
    return (direct - mirror).sum(axis=2)


def solve_sphere(R, K=200):
    """Capacitance, axial charges and plane spacing for unit sphere potential."""
    centre = tunnel_ox + R
    L = tunnel_ox + 2 * R + control_ox
    sources = centre + R * np.linspace(-0.6, 0.6, 9)
    theta = np.linspace(0, np.pi, 41)
    matrix = green(R * np.sin(theta), centre + R * np.cos(theta), sources, L, K)
    q = np.linalg.lstsq(matrix, np.ones(len(theta)), rcond=None)[0]
    return 4 * np.pi * eps0 * eps_r * q.sum(), q, sources, L


# One-plane limit against the exact series
alpha = np.arccosh((tunnel_ox + R_typical) / R_typical)
series = np.sinh(alpha) * sum(1 / np.sinh(n * alpha) for n in range(1, 60))
C_one_plane = 4 * np.pi * eps0 * eps_r * R_typical * series
assert abs(solve_sphere(R_typical, K=0)[0] / C_one_plane - 1) < 1e-4

# Two-plane solution: boundary values at points not used in the fit
C_typical, q, sources, L = solve_sphere(R_typical)
angles = np.linspace(0.03, 3.1, 37)
surface = green(R_typical * np.sin(angles),
                tunnel_ox + R_typical + R_typical * np.cos(angles),
                sources, L, 200) @ q
gate_line = green(np.linspace(0, 20, 21), np.full(21, L), sources, L, 200) @ q
assert np.max(abs(surface - 1)) < 1e-3
assert np.max(abs(gate_line)) < 1e-3
assert C_typical > C_one_plane > 4 * np.pi * eps0 * eps_r * R_typical

Ec_typical = e_aC / (2 * C_typical)
p_typical = wrong_number_probability(C_typical, T_room)
T_typical = Ec_typical / (margin * kB)

# Largest sphere in the same stack that meets the criterion
R_stack = brentq(lambda R: solve_sphere(R)[0] - C_max, 0.3, 1.2, xtol=1e-8)
assert R_stack < R_isolated
C_stack, q, sources, L = solve_sphere(R_stack)
h = 1e-3 * R_stack
u = green(np.zeros(2), np.array([tunnel_ox - h, tunnel_ox + h]), sources, L, 200) @ q
surface_field = 10 * (e_aC / C_stack) * (u[1] - u[0]) / (2 * h)   # MV/cm
breakdown_rough = 10.0                                         # MV/cm

# Iridium: rough lattice constant, density of states and oxide barrier
lattice, dos_atom, barrier = 0.384, 1.0, 4.4
atom_density = 4 / lattice**3
cells = np.arange(-9, 10)
grid = np.array(np.meshgrid(cells, cells, cells)).reshape(3, -1).T
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = lattice * (grid[:, None, :] + basis[None, :, :]).reshape(-1, 3)
counted = np.sum(np.linalg.norm(atoms, axis=1) < R_typical)
expected = atom_density * 4 * np.pi * R_typical**3 / 3
assert abs(counted / expected - 1) < 0.03       # surface counting noise
atoms_stack = atom_density * 4 * np.pi * R_stack**3 / 3
level_spacing = 2 / (dos_atom * atoms_stack)

# Electrical radius and reduced permittivity in the first oxide shell
radius_shift, shell, eps_shell = 0.1, 0.3, 2.1
C_radius_ratio = solve_sphere(R_stack + radius_shift)[0] / C_stack
inner = quad(lambda r: 1 / (eps_shell * r**2), R_stack, R_stack + shell)[0]
outer = quad(lambda r: 1 / (eps_r * r**2), R_stack + shell, np.inf)[0]
C_shell_ratio = 1 / (eps_r * R_stack * (inner + outer))
closed = 1 / (1 + (eps_r / eps_shell - 1) * shell / (R_stack + shell))
assert abs(C_shell_ratio / closed - 1) < 1e-7

# Tunnel decay: exponent against integration of the Schroedinger equation
mass_ox, speed = 0.4, 1.0e6                    # electron masses, m/s (rough)
barrier_low = barrier - e_aC / C_stack
wave_factor = 2 * sc.m_e * sc.e / sc.hbar**2 * 1e-18   # 1/(eV nm^2)
kappa = np.sqrt(mass_ox * wave_factor * barrier_low)


def transmission(width, kinetic=5.0):
    k = np.sqrt(wave_factor * kinetic)
    sol = solve_ivp(lambda x, y: [mass_ox * y[1], wave_factor * barrier_low * y[0]],
                    (width, 0), np.array([1, 1j * k], dtype=complex),
                    rtol=1e-9, atol=1e-11)
    psi, slope = sol.y[:, -1]
    return 1 / abs((psi + slope / (1j * k)) / 2)**2


decay = np.log(transmission(1.0) / transmission(2.0))
assert abs(decay / (2 * kappa) - 1) < 1e-3
attempt = speed / (2 * R_stack * 1e-9)
broadening = sc.hbar / sc.e * attempt * np.exp(-2 * kappa * tunnel_ox)
assert broadening < 1e-6 * margin * kB * T_room

print(f"Room temperature: {T_room:.0f} K")
print(f"Thermal energy: {1e3*kB*T_room:.2f} meV")
print(f"Ten times thermal energy: {1e3*margin*kB*T_room:.1f} meV")
print(f"Elementary charge: {sc.e:.6e} C")
print(f"Boltzmann constant: {sc.k:.6e} J/K")
print(f"Capacitance bound at 300 K: {C_max:.4f} aF")
print(f"Hot temperature: {T_hot:.2f} K")
print(f"Capacitance bound when hot: {C_hot:.4f} aF")
print(f"Addition spacing e^2/C at bound: {1e3*e_aC/C_max:.1f} meV")
print(f"Wrong-number probability, n_g=0: {p_zero:.3e}")
print(f"Wrong-number probability, n_g=1/4: {p_quarter:.3e}")
print(f"Oxide relative permittivity: {eps_r:.1f}")
print(f"Isolated sphere radius at bound: {R_isolated:.3f} nm")
print(f"Isolated sphere diameter at bound: {2*R_isolated:.3f} nm")
print(f"Tunnel oxide: {tunnel_ox:.1f} nm")
print(f"Control oxide: {control_ox:.1f} nm")
print(f"Typical dot diameter: {2*R_typical:.1f} nm")
print(f"Typical dot, isolated C: {4*np.pi*eps0*eps_r*R_typical:.3f} aF")
print(f"Typical dot, channel only C: {C_one_plane:.3f} aF")
print(f"Typical dot, full stack C: {C_typical:.3f} aF")
print(f"Typical dot charging energy: {1e3*Ec_typical:.1f} meV")
print(f"Typical dot E_c/(k_B T): {Ec_typical/(kB*T_room):.2f}")
print(f"Typical wrong-number probability: {p_typical:.3f}")
print(f"Typical dot meets criterion below: {T_typical:.1f} K")
print(f"Largest radius in stack: {R_stack:.3f} nm")
print(f"Largest diameter in stack: {2*R_stack:.3f} nm")
print(f"Ir lattice constant (rough): {lattice:.3f} nm")
print(f"Ir atoms in largest sphere: {atoms_stack:.0f}")
print(f"Ir density of states (rough): {dos_atom:.1f} /(eV atom)")
print(f"Mean level spacing: {1e3*level_spacing:.1f} meV")
print(f"One-electron surface field: {surface_field:.2f} MV/cm")
print(f"Oxide breakdown field (rough): {breakdown_rough:.0f} MV/cm")
print(f"Electrical radius shift (rough): {radius_shift:.1f} nm")
print(f"C ratio after radius increase: {C_radius_ratio:.3f}")
print(f"Reduced-permittivity shell: {shell:.1f} nm")
print(f"Shell relative permittivity (rough): {eps_shell:.1f}")
print(f"Isolated C ratio with shell: {C_shell_ratio:.3f}")
print(f"Ir/SiO2 barrier (rough): {barrier:.1f} eV")
print(f"Barrier lowered by e^2/C: {barrier_low:.2f} eV")
print(f"Oxide tunnelling mass (rough): {mass_ox:.1f} m_e")
print(f"Electron speed in dot (rough): {speed:.1e} m/s")
print(f"Tunnel decay constant kappa: {kappa:.2f} 1/nm")
print(f"Attempt rate: {attempt:.2e} 1/s")
print(f"Tunnel broadening estimate: {broadening:.1e} eV")
print("PASS")
```

Output:

```
Room temperature: 300 K
Thermal energy: 25.85 meV
Ten times thermal energy: 258.5 meV
Elementary charge: 1.602177e-19 C
Boltzmann constant: 1.380649e-23 J/K
Capacitance bound at 300 K: 0.3099 aF
Hot temperature: 358.15 K
Capacitance bound when hot: 0.2596 aF
Addition spacing e^2/C at bound: 517.0 meV
Wrong-number probability, n_g=0: 9.079e-05
Wrong-number probability, n_g=1/4: 6.693e-03
Oxide relative permittivity: 3.9
Isolated sphere radius at bound: 0.714 nm
Isolated sphere diameter at bound: 1.428 nm
Tunnel oxide: 3.0 nm
Control oxide: 8.0 nm
Typical dot diameter: 5.0 nm
Typical dot, isolated C: 1.085 aF
Typical dot, channel only C: 1.409 aF
Typical dot, full stack C: 1.454 aF
Typical dot charging energy: 55.1 meV
Typical dot E_c/(k_B T): 2.13
Typical wrong-number probability: 0.192
Typical dot meets criterion below: 63.9 K
Largest radius in stack: 0.646 nm
Largest diameter in stack: 1.293 nm
Ir lattice constant (rough): 0.384 nm
Ir atoms in largest sphere: 80
Ir density of states (rough): 1.0 /(eV atom)
Mean level spacing: 25.0 meV
One-electron surface field: 9.05 MV/cm
Oxide breakdown field (rough): 10 MV/cm
Electrical radius shift (rough): 0.1 nm
C ratio after radius increase: 1.170
Reduced-permittivity shell: 0.3 nm
Shell relative permittivity (rough): 2.1
Isolated C ratio with shell: 0.786
Ir/SiO2 barrier (rough): 4.4 eV
Barrier lowered by e^2/C: 3.88 eV
Oxide tunnelling mass (rough): 0.4 m_e
Electron speed in dot (rough): 1.0e+06 m/s
Tunnel decay constant kappa: 6.38 1/nm
Attempt rate: 7.73e+14 1/s
Tunnel broadening estimate: 1.2e-17 eV
PASS
```
